**Thermal absorption variance of displaced oscillators**

For equal-frequency oscillators with vibrational quantum $\hbar\omega$ and Huang-Rhys factor $S$, the sharp-transition line has variance $S(\hbar\omega)^2\coth(\hbar\omega/2kT)$ at temperature $T$, where $k$ is Boltzmann's constant. The program builds the line from overlap integrals of oscillator wavefunctions on a grid. It asserts the area, mean, variance and third central moment for three parameter sets at four temperatures, and compares the variance with an integral over the thermal position density. It also asserts the variances of single initial levels, the Poisson weights at 0 K, the high-temperature correction, and the formulas for unequal frequencies and the photon-energy factor. For $\hbar\omega=0.12$ eV and $S=1.5$, the output gives a variance of 0.0216 eV² at 0 K and 0.0220 eV² at 296 K. Lowering the excited-state frequency by 7% at fixed displacement reduces the latter by 25%. The variance of a truncated Lorentzian roughly doubles when its window, already much wider than the line, is doubled.

## Numerical check

```python
"""
Result under test: for two equal-frequency harmonic oscillators displaced by d,
the thermal absorption line has mean E00 + S*hw and variance
S*hw**2*coth(hw/(2kT)), with the finite limit S*hw**2 at T = 0.
Symbols: hw = vibrational quantum (eV), S = d**2/2 = Huang-Rhys factor,
q = dimensionless coordinate (ground potential hw*q**2/2), T = temperature (K),
E00 = energy between the lowest vibrational levels (eV), lam = S*hw.
The line is a set of sticks with weights p_m*|<n'|m>|**2; the overlaps are
integrated on a grid from the oscillator wavefunctions.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

KB = const.k / const.e
HC_EV_NM = const.h * const.c / const.e * 1e9
E00 = 4.45
N_GROUND, N_EXCITED = 100, 190
q = np.linspace(-28.0, 28.0, 4001)
dq = q[1] - q[0]


def oscillator_functions(x, count):
    phi = np.zeros((count, x.size))
    phi[0] = math.pi ** -0.25 * np.exp(-x**2 / 2)
    phi[1] = math.sqrt(2) * x * phi[0]
    for n in range(1, count - 1):
        phi[n + 1] = (math.sqrt(2 / (n + 1)) * x * phi[n]
                      - math.sqrt(n / (n + 1)) * phi[n - 1])
    return phi


GROUND = oscillator_functions(q, N_GROUND)


def populations(hw, T):
    m = np.arange(N_GROUND)
    if T == 0:
        return (m == 0).astype(float)
    p = np.exp(-m * hw / (KB * T))
    return p / p.sum()


def sticks(S, hw, p, ratio=1.0, dipole_slope=0.0):
    """Energies and weights; ratio = excited/ground frequency at fixed d."""
    d = math.sqrt(2 * S)
    excited = ratio**0.25 * oscillator_functions(
        math.sqrt(ratio) * (q - d), N_EXCITED)
    overlap = excited @ ((1 + dipole_slope * q) * GROUND).T * dq
    n = np.arange(N_EXCITED)[:, None]
    m = np.arange(N_GROUND)[None, :]
    return E00 + ratio * hw * n - hw * m, overlap**2 * p[None, :]


def moments(energy, weight):
    area = weight.sum()
    mean = (weight * energy).sum() / area
    var = (weight * (energy - mean)**2).sum() / area
    third = (weight * (energy - mean)**3).sum() / area
    return area, mean, var, third


def coth_factor(hw, T):
    return 1.0 if T == 0 else 1 / math.tanh(hw / (2 * KB * T))


def variance_formula(S, hw, T):
    return S * hw**2 * coth_factor(hw, T)


def close(a, b, tol=1e-8):
    return abs(a - b) <= tol * max(abs(a), abs(b))


# Thermal moments from sticks, and from the position density through the gap
for S, hw in [(1.5, 0.12), (0.4, 0.20), (3.0, 0.01)]:
    for T in [0, 150, 296, 383]:
        p = populations(hw, T)
        area, mean, var, third = moments(*sticks(S, hw, p))
        assert close(area, 1.0)
        assert close(mean, E00 + S * hw)
        assert close(var, variance_formula(S, hw, T))
        assert close(third, S * hw**3, 1e-7)
        density = p @ GROUND**2
        gap = E00 + hw / 2 * ((q - math.sqrt(2 * S))**2 - q**2)
        gap_mean = (density * gap).sum() * dq
        gap_var = (density * (gap - gap_mean)**2).sum() * dq
        assert close(gap_var, var)

# Each single initial level
for level in [0, 1, 2, 7]:
    p = np.zeros(N_GROUND)
    p[level] = 1.0
    _, mean, var, _ = moments(*sticks(1.5, 0.12, p))
    assert close(mean, E00 + 1.5 * 0.12)
    assert close(var, 1.5 * 0.12**2 * (2 * level + 1))

# Worked example: rough parameters of a phenol-like resist chromophore
S, hw = 1.5, 0.12
lam = S * hw
T_room, T_bake = 296, 383
print(f"Origin energy E00 = {E00:.2f} eV")
print(f"Vibrational quantum = {hw:.3f} eV, S = {S:.2f}")
print(f"Reorganization energy lam = {lam:.3f} eV")
line = {}
for T in [0, T_room, T_bake]:
    energy, weight = sticks(S, hw, populations(hw, T))
    _, mean, var, third = moments(energy, weight)
    line[T] = (energy, weight, mean, var, third)
    sigma = math.sqrt(var)
    nbar = populations(hw, T) @ np.arange(N_GROUND)
    print(f"T = {T} K: kT = {KB*T:.5f} eV, mean phonon number = {nbar:.5f}")
    print(f"  coth factor = {coth_factor(hw, T):.5f}, mean = {mean:.4f} eV")
    print(f"  variance = {var:.6f} eV^2, sigma = {sigma:.4f} eV")
    print(f"  classical variance 2 lam kT = {2*lam*KB*T:.6f} eV^2")

energy, weight, mean, var, third = line[T_room]
sigma = math.sqrt(var)
print(f"Third central moment, {T_room} K = {third:.6f} eV^3")
print(f"Wavelength at mean = {HC_EV_NM/mean:.1f} nm")
print(f"Wavelengths at mean+sigma, mean-sigma = "
      f"{HC_EV_NM/(mean+sigma):.1f}, {HC_EV_NM/(mean-sigma):.1f} nm")
print("Stick weights: n-m, energy (eV), weight at 0 K, weight at 296 K")
for k in range(-1, 6):
    cold = np.trace(line[0][1], offset=-k)
    warm = np.trace(weight, offset=-k)
    if k >= 0:
        assert abs(cold - math.exp(-S) * S**k / math.factorial(k)) < 1e-10
    print(f"  {k:2d}  {E00 + k*hw:.2f}  {cold:.5f}  {warm:.5f}")
E_248 = HC_EV_NM / 248
print(f"Photon energy at 248 nm = {E_248:.4f} eV")
print(f"Line weight above it, {T_room} K = "
      f"{100*weight[energy > E_248].sum():.2f} %")

# Neglected effects, sized with rough assumed strengths
print(f"Neglected effects at {T_room} K (change of variance in % of model):")


def percent(new):
    return 100 * (new / var - 1)


ratio = 0.93
for T in [0, T_room, T_bake]:
    C = coth_factor(hw, T)
    _, soft_mean, soft_var, _ = moments(
        *sticks(S, hw, populations(hw, T), ratio=ratio))
    assert close(soft_var, hw**2 * (ratio**4 * S * C
                                    + (ratio**2 - 1)**2 * C**2 / 8))
    assert close(soft_mean, E00 + hw * (1 - ratio) / 2 + ratio**2 * lam
                 + hw * (ratio**2 - 1) * C / 4)
    if T == T_room:
        print(f"Excited/ground frequency {ratio:.2f}: variance = "
              f"{soft_var:.6f} eV^2 ({percent(soft_var):+.1f} %)")
        print(f"  shift of mean = {soft_mean-mean:+.4f} eV")

_, mean_E, var_E, _ = moments(energy, weight * energy)
assert close(mean_E, mean + var / mean)
assert close(var_E, var + third / mean - var**2 / mean**2)
print(f"Photon-energy prefactor: variance = {var_E:.6f} eV^2 "
      f"({percent(var_E):+.1f} %)")
print(f"  shift of mean = {mean_E-mean:+.4f} eV")

for slope in [0.05, -0.05]:
    _, mean_d, var_d, _ = moments(
        *sticks(S, hw, populations(hw, T_room), dipole_slope=slope))
    print(f"Dipole factor 1 + ({slope:+.2f})q: variance {percent(var_d):+.1f}"
          f" %, mean {mean_d-mean:+.4f} eV")

S_m, hw_m = 3.0, 0.01
print(f"Soft matrix mode: quantum = {hw_m:.3f} eV, S = {S_m:.1f}, "
      f"lam = {S_m*hw_m:.3f} eV")
for T in [0, T_room, T_bake]:
    var_m = moments(*sticks(S_m, hw_m, populations(hw_m, T)))[2]
    print(f"  added variance at {T} K = {var_m:.6f} eV^2 "
          f"({100*var_m/line[T][3]:.1f} % of hard mode)")
    if T > 0:
        x = hw_m / (2 * KB * T)
        classical_ratio = var_m / (2 * S_m * hw_m * KB * T)
        assert abs(classical_ratio - 1 - x**2 / 3) < x**4 / 40

disorder = 0.04
print(f"Static disorder, sigma {disorder:.3f} eV: added variance = "
      f"{disorder**2:.6f} eV^2 ({100*disorder**2/var:.1f} %)")

gamma = 0.005
print(f"Lorentzian half width at half maximum = {gamma:.3f} eV")
cut_variances = []
for window in [0.5, 1.0]:
    breaks = [gamma, 10 * gamma]
    area = quad(lambda e: gamma / (e*e + gamma**2), 0, window,
                points=breaks)[0]
    second = quad(lambda e: gamma * e*e / (e*e + gamma**2), 0, window,
                  points=breaks)[0]
    cut_variances.append(second / area)
    print(f"  its variance cut at +-{window:.1f} eV = "
          f"{second/area:.6f} eV^2")
# Far wings contribute in proportion to the window, so no limit exists
assert abs(cut_variances[1] / cut_variances[0] - 2) < 0.03

print("all assertions hold")
```

It prints:

```
Origin energy E00 = 4.45 eV
Vibrational quantum = 0.120 eV, S = 1.50
Reorganization energy lam = 0.180 eV
T = 0 K: kT = 0.00000 eV, mean phonon number = 0.00000
  coth factor = 1.00000, mean = 4.6300 eV
  variance = 0.021600 eV^2, sigma = 0.1470 eV
  classical variance 2 lam kT = 0.000000 eV^2
T = 296 K: kT = 0.02551 eV, mean phonon number = 0.00914
  coth factor = 1.01827, mean = 4.6300 eV
  variance = 0.021995 eV^2, sigma = 0.1483 eV
  classical variance 2 lam kT = 0.009183 eV^2
T = 383 K: kT = 0.03300 eV, mean phonon number = 0.02707
  coth factor = 1.05415, mean = 4.6300 eV
  variance = 0.022770 eV^2, sigma = 0.1509 eV
  classical variance 2 lam kT = 0.011882 eV^2
Third central moment, 296 K = 0.002592 eV^3
Wavelength at mean = 267.8 nm
Wavelengths at mean+sigma, mean-sigma = 259.5, 276.6 nm
Stick weights: n-m, energy (eV), weight at 0 K, weight at 296 K
  -1  4.33  0.00000  0.00301
   0  4.45  0.22313  0.22162
   1  4.57  0.33470  0.33204
   2  4.69  0.25102  0.25044
   3  4.81  0.12551  0.12615
   4  4.93  0.04707  0.04769
   5  5.05  0.01412  0.01443
Photon energy at 248 nm = 4.9994 eV
Line weight above it, 296 K = 1.90 %
Neglected effects at 296 K (change of variance in % of model):
Excited/ground frequency 0.93: variance = 0.016487 eV^2 (-25.0 %)
  shift of mean = -0.0242 eV
Photon-energy prefactor: variance = 0.022532 eV^2 (+2.4 %)
  shift of mean = +0.0048 eV
Dipole factor 1 + (+0.05)q: variance -5.8 %, mean -0.0104 eV
Dipole factor 1 + (-0.05)q: variance +5.5 %, mean +0.0107 eV
Soft matrix mode: quantum = 0.010 eV, S = 3.0, lam = 0.030 eV
  added variance at 0 K = 0.000300 eV^2 (1.4 % of hard mode)
  added variance at 296 K = 0.001550 eV^2 (7.0 % of hard mode)
  added variance at 383 K = 0.001995 eV^2 (8.8 % of hard mode)
Static disorder, sigma 0.040 eV: added variance = 0.001600 eV^2 (7.3 %)
Lorentzian half width at half maximum = 0.005 eV
  its variance cut at +-0.5 eV = 0.001577 eV^2
  its variance cut at +-1.0 eV = 0.003168 eV^2
all assertions hold
```
